**Welton jitter, Bethe sum and the s-state Lamb shift in Be³⁺**

An isotropic vacuum jitter $\boldsymbol\delta$ with $\langle\delta^2\rangle=(2\alpha^3/\pi)\ln(K/k_0)$ changes a potential $V$ by $\langle\delta^2\rangle\nabla^2V/6$, and for $V=-Z/r$ the nonrelativistic shift is $\frac{4\alpha^3Z^4}{3\pi n^3}\left[\delta_{l0}\ln\frac{2}{(Z\alpha)^2}-\beta_{nl}\right]$ at $K=mc^2$ in atomic units. Here $\Delta_m=E_m-E_0$, $w_m=|\mathbf p_{m0}|^2\Delta_m$, $D=\sum w_m=\frac12\langle\nabla^2V\rangle$, $\beta_{nl}$ is the Bethe logarithm in $Z^2$ rydberg, $J(k)=\sum w_m/(\Delta_m+k)$ and $\sigma^2=\langle\delta^2\rangle/3$. The program asserts the single-mode response from the integrated equation of motion, the jitter and coupling spectra from an explicit box-mode sum, the factor $1/6$ by cubature for Gaussian and shell jitter and its failure for one-axis jitter, and the Coulomb Laplacian in weak form. It asserts the leading $2s$ and $2p$ smearing shifts against diagonalization, the sum rule for Coulomb $1s$, $2s$, $2p$ and for a screened $2p$ state, the agreement of $\beta$ between velocity and acceleration forms and between two B-spline bases, $\beta_{1s}$ against closed-form oscillator strengths, and the approach of $kJ(k)$ to Welton's spectrum at large $k$. For $Z=4$ the output shows $\beta_{2s}=2.812$, $\beta_{2p}=-0.0300$, an rms jitter of $5.9\times10^{-4}$ Å, a $2s$ shift of $7.1\times10^{-4}$ eV (172 GHz) and a spinless $2p$ shift of $4.3\times10^{-6}$ eV. The Gaussian smearing tail gives only $5.8\times10^{-10}$ eV for $2p$, doubling $K$ changes the $2s$ shift by 14%, and the anomalous-moment estimate for $2p_{1/2}$ is $-1.8\times10^{-5}$ eV.

## Numerical check

```python
# Welton picture of the Lamb shift (atomic units, c = 1/alpha, spinless electron).
# Result under test: isotropic jitter d gives <V(r+d)> = V + <d^2>/6 * lap V,
# <d^2> = (2 alpha^3/pi) L, L = ln(K/k0). For V = -Z/r, lap V = 4 pi Z delta(r), so
# dE = 4 alpha^3 Z^4/(3 pi n^3) * [delta_l0 ln(2/(Z alpha)^2) - beta_nl] at K = m c^2.
# Delta_m = E_m - E_0, weight w_m = |p_m0|^2 Delta_m, D = sum w_m = <lap V>/2,
# beta_nl = sum w_m ln(|Delta_m|/(Z^2/2)) / (2 Z^4/n^3), k0 = (Z^2/2) exp(beta),
# J(k) = sum w_m/(Delta_m+k), sigma^2 = <d^2>/3, u = r R radial function.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import erf, erfc, gamma
from sympy.physics.hydrogen import R_nl

alpha = sc.alpha
HA = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0]*1e10
GHZ = sc.e/sc.h*1e-9
AE = sc.physical_constants['electron mag. mom. anomaly'][0]
Z = 4
pi = np.pi

# free electron in a slowly switched-on mode: <x^2> = <E^2>/omega^4
om, E0 = 3.0, 0.7
ts = 100 - 10*2*pi/om + np.arange(400)*10*2*pi/om/400
sol = solve_ivp(lambda t, y: [y[1], -E0*0.5*(1+np.tanh((t-40)/5))*np.cos(om*t)],
                (0, 100), [0, 0], t_eval=ts, rtol=1e-10, atol=1e-12, method='DOP853')
assert abs(np.var(sol.y[0])/(0.5*E0**2/om**4) - 1) < 1e-5

# explicit sum over box modes with two polarization vectors
g = np.arange(-50, 51)
nv = np.array(np.meshgrid(g, g, g, indexing='ij')).reshape(3, -1).T.astype(float)
nn = np.linalg.norm(nv, axis=1)
keep = (nn > 12.5) & (nn <= 50)
nv, nn = nv[keep], nn[keep]
box = 1000.0
w_mode = 2*pi*nn/box/alpha
e1 = np.cross(nv, [1.0, 2**0.5, pi]); e1 /= np.linalg.norm(e1, axis=1)[:, None]
e2 = np.cross(nv/nn[:, None], e1)
amp = 2*pi/(box**3*w_mode**3)
tens = (e1.T*amp) @ e1 + (e2.T*amp) @ e2
mode_ratio = np.trace(tens)/(2*alpha**3/pi*np.log(50/12.5))
assert abs(mode_ratio - 1) < 1e-2          # lattice granularity at the shell edges
assert np.abs(tens*3/np.trace(tens) - np.eye(3)).max() < 1e-8
coup = np.sum(2*pi/(box**3*w_mode)*(e1[:, 2]**2 + e2[:, 2]**2))
w1, w2 = 2*pi*12.5/box/alpha, 2*pi*50/box/alpha
assert abs(coup/(alpha**3/(3*pi)*(w2**2 - w1**2)) - 1) < 1e-2
pv = quad(lambda k: -0.375, 0, 50, weight='cauchy', wvar=0.375)[0]
assert abs(pv + 0.375*np.log(abs(1 - 50/0.375))) < 1e-8

# the factor 1/6 on an anisotropic smooth potential
x, y, z = sp.symbols('x y z')
Vs = sp.exp(-(x**2 + 2*y**2 + z**2/2)) + x*y*z
pt = np.array([0.3, -0.4, 0.5])
Vf = sp.lambdify((x, y, z), Vs)
lap = float(sum(sp.diff(Vs, q, 2) for q in (x, y, z)).subs(dict(zip((x, y, z), pt))))
hx, hw = np.polynomial.hermite_e.hermegauss(12); hw = hw/hw.sum()
G = np.array(np.meshgrid(hx, hx, hx, indexing='ij')).reshape(3, -1)
GW = np.einsum('i,j,k->ijk', hw, hw, hw).ravel()
ct, cw = np.polynomial.legendre.leggauss(16); ph = np.arange(32)*2*pi/32
st = np.sqrt(1 - ct**2)
S = 3**0.5*np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(),
                     np.repeat(ct, 32)])
SW = np.repeat(cw, 32)/64
AX = 3**0.5*np.array([hx, 0*hx, 0*hx])
def coef(P, W, s):
    return (W @ Vf(*(pt[:, None] + s*P)) - Vf(*pt))/(3*s**2*lap)
for P, W in ((G, GW), (S, SW)):
    ea, eb = 6*coef(P, W, 0.04) - 1, 6*coef(P, W, 0.02) - 1
    assert abs(eb) < 1e-3 and 3.8 < ea/eb < 4.2
assert abs(6*coef(AX, hw, 0.02) - 1) > 0.2

# <lap V> in the weak sense, integral of V * lap |psi|^2
r = sp.symbols('r', positive=True)
exact, lead = {}, {}
for n, l in ((1, 0), (2, 0), (2, 1), (3, 0), (3, 2)):
    R = sp.expand(R_nl(n, l, r, Z))
    weak = sp.integrate(sp.expand(-Z*sp.diff(r*R**2, r, 2)), (r, 0, sp.oo))
    assert abs(float(weak) - (4*Z**4/n**3 if l == 0 else 0)) < 1e-10
    exact[n, l] = (sp.lambdify(r, r*R), sp.lambdify(r, sp.diff(r*R, r)))
    lead[n, l] = float(sp.limit(R/r**l, r, 0))

# Gaussian-smeared Coulomb potential
for rr, dd in ((1.0, 0.4), (0.4, 1.0)):
    sh = quad(lambda c: 0.5/np.sqrt(rr**2 + dd**2 + 2*rr*dd*c), -1, 1)[0]
    assert abs(sh - 1/max(rr, dd)) < 1e-9
for rr in (0.3, 1.0, 3.0):
    av = quad(lambda d: np.sqrt(2/pi)*d*d*np.exp(-d*d/2)/max(rr, d), 0, 14, points=[rr])[0]
    assert abs(av - erf(rr/2**0.5)/rr) < 1e-8

class Basis:
    def __init__(self, nint, deg=6):
        br = np.expm1(0.1*np.arange(nint + 1)); br *= 70/Z/br[-1]
        t = np.concatenate([[0]*deg, br, [br[-1]]*deg])
        spl = BSpline(t, np.eye(len(t) - deg - 1), deg)
        gx, gw = np.polynomial.legendre.leggauss(12)
        h = np.diff(br)[:, None]
        self.r = (br[:-1, None] + h*(gx + 1)/2).ravel(); self.w = (h*gw/2).ravel()
        B = spl(self.r)[:, 1:-1]
        nrm = np.sqrt(self.w @ B**2)
        self.B = B/nrm; self.dB = spl.derivative()(self.r)[:, 1:-1]/nrm
        self.d0 = spl.derivative()(np.array([0.0]))[0, 1:-1]/nrm
        self.S = (self.B.T*self.w) @ self.B
    def solve(self, l, V):
        H = 0.5*(self.dB.T*self.w) @ self.dB \
            + (self.B.T*(self.w*(V + l*(l+1)/(2*self.r**2)))) @ self.B
        E, C = eigh(H, self.S)
        return E, C, H
    def level(self, n, l, V):
        E, C, H = self.solve(l, V); c = C[:, n-l-1]
        return c @ H @ c/(c @ self.S @ c), c
    def weights(self, l, u, du, E0, V, dV=None):
        De, W = [], []
        for lp, ang, f in ((l+1, (l+1)/(2*l+1), du - (l+1)*u/self.r),
                           (l-1, l/(2*l+1), du + l*u/self.r)):
            if lp < 0:
                continue
            E, C, _ = self.solve(lp, V)
            ok = np.abs(E - E0) > 1e-4*Z**2   # degenerate partner carries zero weight
            d = (E - E0)[ok]
            c = (C.T @ (self.B.T @ (self.w*(f if dV is None else dV*u))))[ok]
            De.append(d); W.append(ang*c**2*(d if dV is None else 1/d))
        return np.concatenate(De), np.concatenate(W)

fine, coarse = Basis(110), Basis(90)
for n in (1, 2, 3):
    En, c = coarse.level(n, 0, -Z/coarse.r)
    assert abs(En + Z**2/(2*n*n)) < 1e-6
    assert abs((coarse.d0 @ c)**2/(4*pi)/(Z**3/(pi*n**3)) - 1) < 1e-4

def lead_shift(n, l, s):
    return Z*lead[n, l]**2*(2*s*s)**(l+1)*gamma(l+1.5)/((2*l+2)*pi**0.5)
def diag_shift(n, l, s):
    rr = coarse.r
    return coarse.level(n, l, -Z*erf(rr/(2**0.5*s))/rr)[0] - coarse.level(n, l, -Z/rr)[0]
es = [diag_shift(2, 0, s/Z)/((3*(s/Z)**2/6)*4*pi*Z*Z**3/(8*pi)) - 1 for s in (0.01, 0.005)]
ep = [diag_shift(2, 1, s/Z)/lead_shift(2, 1, s/Z) - 1 for s in (0.08, 0.04)]
assert abs(es[1]) < 4*0.005 and 1.7 < es[0]/es[1] < 2.3   # remainder is O(Z sigma)
assert abs(ep[1]) < 4*0.04 and 1.6 < ep[0]/ep[1] < 2.4

def bethe(bs, n, l, accel=False):
    u, du = (f(bs.r) for f in exact[n, l])
    d, w = bs.weights(l, u, du, -Z**2/(2*n*n), -Z/bs.r, Z/bs.r**2 if accel else None)
    return d, w, np.sum(w*np.log(np.abs(d)/(Z**2/2)))/(2*Z**4/n**3)
d1, wt1, b1s = bethe(fine, 1, 0); d2, wt2, b2s = bethe(fine, 2, 0); dp, wp, b2p = bethe(fine, 2, 1)
D2 = 2*Z**4/8
assert abs(wt1.sum()/(2*Z**4) - 1) < 1e-3 and abs(wt2.sum()/D2 - 1) < 1e-3
assert abs(wp.sum()/D2) < 5e-4 and wp[dp > 0].sum()/D2 > 0.05
assert abs(bethe(fine, 2, 1, True)[2] - b2p) < 5e-4
assert abs(bethe(fine, 2, 0, True)[2] - b2s) < 1e-2       # slower high-energy tail
assert abs(bethe(coarse, 2, 0)[2] - b2s) < 1e-2 and abs(bethe(coarse, 2, 1)[2] - b2p) < 5e-4
# 1s: closed-form oscillator strengths, energies in Z^2 Ry
m = np.arange(2, 20001.0)
fm = np.exp(np.log(256/3) + 5*np.log(m) + (2*m-4)*np.log(m-1) - (2*m+4)*np.log(m+1))
def osc_sum(F):
    dens = lambda k: 128/3*(1+k*k)**-4*np.exp(-4*np.arctan(k)/k)/(-np.expm1(-2*pi/k))*2*k*F(1+k*k)
    return (np.sum(fm*F(1 - 1/m**2)) + quad(dens, 0, 1)[0]
            + quad(lambda s: dens(np.exp(s))*np.exp(s), 0, 40, limit=200)[0])
assert abs(osc_sum(lambda e: 1.0 + 0*e) - 1) < 1e-6
b1s_ref = osc_sum(lambda e: e*e*np.log(e))/osc_sum(lambda e: e*e)
assert abs(b1s - b1s_ref) < 1e-3
# high-frequency Bethe integrand against the Welton spectrum
welton = (2*alpha**3/pi)/6*4*pi*Z*Z**3/(8*pi)
spec = lambda d, w, k: 2*alpha**3/(3*pi)*k*np.sum(w/(d + k))/welton
K = 1/alpha**2
assert abs(spec(d2, wt2, 1e6*Z**2) - 1) < 4e-3 < abs(spec(d2, wt2, 1e4*Z**2) - 1) < 4e-2
assert spec(d2, wt2, 0.01*Z**2) < 0.05 and abs(spec(dp, wp, K)) < 1e-3
# screened potential: a p state has nonzero D
mu = 0.1*Z; rr = coarse.r; Vy = -Z*np.exp(-mu*rr)/rr
Ey, cy = coarse.level(2, 1, Vy); uy = coarse.B @ cy
Dy = coarse.weights(1, uy, coarse.dB @ cy, Ey, Vy)[1].sum()
Dy_lap = 0.5*np.sum(coarse.w*uy**2*(-Z*mu**2*np.exp(-mu*rr)/rr))
assert abs(Dy/Dy_lap - 1) < 1e-2

# worked example
L = np.log(K/(Z**2/2)) - b2s
msd = 2*alpha**3/pi*L; sig = np.sqrt(msd/3)
unit = 4*alpha**3*Z**4/(3*pi*8)
rho0 = lead[2, 0]**2/(4*pi)
s_w = msd/6*4*pi*Z*rho0
s_b = 2*alpha**3/(3*pi)*np.sum(wt2*np.log(K/np.abs(d2)))
s_f = 2*alpha**3/(3*pi)*np.sum(wt2*np.log(np.abs(1 + K/d2)))
p_b = [2*alpha**3/(3*pi)*np.sum(wp*np.log(np.abs(1 + q*K/dp))) for q in (1, 2)]
assert abs(s_w/s_b - 1) < 3e-3 and abs(s_f/s_b - 1) < 0.05
assert abs(p_b[0]/(-unit*b2p) - 1) < 0.05 and abs(p_b[1]/p_b[0] - 1) < 0.02
def gshift(n, l):
    return quad(lambda t: Z*exact[n, l][0](sig*t)**2*erfc(t/2**0.5)/t, 0, 12, epsabs=0)[0]
gs, gp = gshift(2, 0), gshift(2, 1)
assert abs(gs/s_w - 1) < 4*Z*sig and abs(gp/gs/((Z*sig)**2/8) - 1) < 4*Z*sig
r3 = np.sum(fine.w*exact[2, 1][0](fine.r)**2/fine.r**3)
assert abs(r3/(Z**3/24) - 1) < 1e-6
so = AE*alpha**2*Z*r3
L1 = np.log(2/alpha**2) - b2s; unit1 = unit/Z**4

def out(label, v, u, f='.4g'):
    print(f'{label} = {v:{f}} {u}')
out('alpha', alpha, '', '.7g'); out('Z', Z, '', 'd')
out('box mode sum / formula', mode_ratio, '', '.4f')
out('smear coefficient, Gaussian', coef(G, GW, 0.02), '', '.4f')
out('smear coefficient, shell', coef(S, SW, 0.02), '', '.4f')
out('smear coefficient, one axis', coef(AX, hw, 0.02), '', '.4f')
out('diag/Welton 2s at Z sigma=0.005', 1 + es[1], '', '.4f')
out('diag/leading 2p at Z sigma=0.04', 1 + ep[1], '', '.3f')
out('D(2s)/(2Z^4/8)', wt2.sum()/D2, '', '.4f')
out('D(2p) upward/(2Z^4/8)', wp[dp > 0].sum()/D2, '', '.4f')
out('D(2p) downward/(2Z^4/8)', wp[dp < 0].sum()/D2, '', '.4f')
out('screened mu', mu/A0, '1/angstrom')
out('screened D(2p)/(2Z^4/8), sum', Dy/D2, '', '.5f')
out('screened D(2p)/(2Z^4/8), Laplacian', Dy_lap/D2, '', '.5f')
for kk in (0.01, 1.0, 1e2, 1e4, 1e6):
    out(f'2s Bethe/Welton spectrum, k={kk*Z**2*HA:.3g} eV', spec(d2, wt2, kk*Z**2), '', '.4f')
out('beta_1s pseudostates', b1s, '', '.3f'); out('beta_1s closed form', b1s_ref, '', '.3f')
out('beta_2s', b2s, '', '.3f'); out('beta_2p', b2p, '', '.4f')
out('Z^2 Ry', Z**2/2*HA, 'eV', '.5g'); out('E(n=2)', -Z**2/8*HA, 'eV', '.5g')
out('K = m c^2', K*HA, 'eV', '.6g'); out('k0(2s)', Z**2/2*np.exp(b2s)*HA, 'eV')
out('ln(2/(Z alpha)^2)', np.log(2/(Z*alpha)**2), '', '.3f'); out('L', L, '', '.3f')
out('2 alpha^3 a0^2/pi', 2*alpha**3/pi*A0**2, 'angstrom^2')
out('<d^2>', msd*A0**2, 'angstrom^2'); out('rms jitter', np.sqrt(msd)*A0, 'angstrom')
out('sigma', sig*A0, 'angstrom'); out('a0/Z', A0/Z, 'angstrom'); out('Z sigma/a0', Z*sig, '')
out('|psi_2s(0)|^2', rho0/A0**3, '1/angstrom^3')
out('<lap V>(2s)', 4*pi*Z*rho0*HA/A0**2, 'eV/angstrom^2', '.5g')
out('prefactor 4 alpha^3 Z^4/(3 pi 8)', unit*HA, 'eV')
out('2s shift, Welton', s_w*HA, 'eV'); out('2s shift, Welton', s_w*HA*GHZ, 'GHz')
out('2s shift, ln|1+K/Delta| kept', s_f*HA, 'eV', '.3g')
out('2p shift, -prefactor*beta', -unit*b2p*HA, 'eV', '.3g')
out('2p shift, -prefactor*beta', -unit*b2p*HA*GHZ, 'GHz', '.3g')
out('2p/2s, Bethe', -b2p/L, '', '.3g')
out('2p shift, Gaussian tail only', gp*HA, 'eV', '.3g'); out('2p/2s, Gaussian tail', gp/gs, '', '.3g')
out('2s change on doubling K', 100*np.log(2)/L, '%', '.3g')
out('a_e', AE, '', '.5g')
out('spin term 2p1/2', -so*HA, 'eV', '.3g'); out('spin term 2p3/2', 0.5*so*HA, 'eV', '.3g')
out('Z=1: L', L1, '', '.3f'); out('Z=1: 2s shift', unit1*L1*HA, 'eV')
out('Z=1: 2s shift', unit1*L1*HA*GHZ, 'GHz')
out('Z=1: 2p shift', -unit1*b2p*HA, 'eV', '.3g'); out('Z=1: 2p/2s', -b2p/L1, '', '.3g')
print('verified')
```

Running it gives:

```
alpha = 0.007297353 
Z = 4 
box mode sum / formula = 0.9988 
smear coefficient, Gaussian = 0.1666 
smear coefficient, shell = 0.1666 
smear coefficient, one axis = 0.2138 
diag/Welton 2s at Z sigma=0.005 = 0.9849 
diag/leading 2p at Z sigma=0.04 = 0.930 
D(2s)/(2Z^4/8) = 1.0000 
D(2p) upward/(2Z^4/8) = 0.1171 
D(2p) downward/(2Z^4/8) = -0.1171 
screened mu = 0.7559 1/angstrom
screened D(2p)/(2Z^4/8), sum = -0.00305 
screened D(2p)/(2Z^4/8), Laplacian = -0.00305 
2s Bethe/Welton spectrum, k=4.35 eV = 0.0095 
2s Bethe/Welton spectrum, k=435 eV = 0.2626 
2s Bethe/Welton spectrum, k=4.35e+04 eV = 0.7974 
2s Bethe/Welton spectrum, k=4.35e+06 eV = 0.9734 
2s Bethe/Welton spectrum, k=4.35e+08 eV = 0.9972 
beta_1s pseudostates = 2.984 
beta_1s closed form = 2.984 
beta_2s = 2.812 
beta_2p = -0.0300 
Z^2 Ry = 217.69 eV
E(n=2) = -54.423 eV
K = m c^2 = 510999 eV
k0(2s) = 3622 eV
ln(2/(Z alpha)^2) = 7.761 
L = 4.949 
2 alpha^3 a0^2/pi = 6.928e-08 angstrom^2
<d^2> = 3.429e-07 angstrom^2
rms jitter = 0.0005855 angstrom
sigma = 0.0003381 angstrom
a0/Z = 0.1323 angstrom
Z sigma/a0 = 0.002555 
|psi_2s(0)|^2 = 17.18 1/angstrom^3
<lap V>(2s) = 12438 eV/angstrom^2
prefactor 4 alpha^3 Z^4/(3 pi 8) = 0.0001436 eV
2s shift, Welton = 0.0007108 eV
2s shift, Welton = 171.9 GHz
2s shift, ln|1+K/Delta| kept = 0.000733 eV
2p shift, -prefactor*beta = 4.31e-06 eV
2p shift, -prefactor*beta = 1.04 GHz
2p/2s, Bethe = 0.00606 
2p shift, Gaussian tail only = 5.78e-10 eV
2p/2s, Gaussian tail = 8.17e-07 
2s change on doubling K = 14 %
a_e = 0.0011597 
spin term 2p1/2 = -1.79e-05 eV
spin term 2p3/2 = 8.96e-06 eV
Z=1: L = 7.722 
Z=1: 2s shift = 4.332e-06 eV
Z=1: 2s shift = 1.047 GHz
Z=1: 2p shift = 1.68e-08 eV
Z=1: 2p/2s = 0.00389 
verified
```
